# Bounded Residue and Etch Stop in Cyclic Fluorocarbon Etching

## A case that can be followed by hand

A clean oxide surface receives a fluorocarbon film of thickness $d$. An ion step, called activation below, then thins the film while driving the etch reaction. Suppose that half of the film survives activation. The residue after the first cycle is $d/2$. The second deposition raises it to $3d/2$, and halving leaves $3d/4$. The next residues are $7d/8$ and $15d/16$. They approach $d$ and never pass it.

Now suppose instead that activation removes the fixed thickness $d/2$. The first residue is again $d/2$. The second cycle starts activation with $3d/2$ and leaves $d$; the third leaves $3d/2$. The residue grows by $d/2$ per cycle without limit.

The two processes agree after one cycle and then separate. In the first, a thicker film loses more material, so removal catches up with deposition. In the second, removal does not respond to thickness.

## Variables and assumptions

Let $R_n\ge 0$ be the film thickness after activation in cycle $n$, and $R_0$ the thickness before the first cycle. Each cycle deposits $d>0$, independent of the residue. Activation therefore starts from

$$x_0=R_{n-1}+d. \tag{1}$$

Thickness means an average over the surface; a value below one monolayer describes partial coverage. The settings $d$, activation time $t$ and ion energy are the same in every cycle unless a change is stated.

Two rate laws for the thickness $x$ during activation give the two kinds of removal.

**Law A, fixed fraction.** If the removal rate is proportional to the amount present, $dx/dt=-kx$. Separating variables and integrating from $x_0$ to $R_n$ gives $\ln(R_n/x_0)=-kt$, so

$$R_n=s(R_{n-1}+d),\qquad s=e^{-kt}. \tag{2}$$

This suits a film thin enough for ions to remove material from its whole depth.

**Law B, fixed amount.** If ions remove material at a constant rate $v$ while any film remains, the thickness falls by $r=vt$, or to zero if less than $r$ is present:

$$R_n=\max(0,\;R_{n-1}+d-r),\qquad r=vt. \tag{3}$$

This suits a film thicker than the surface layer from which ions remove material. Ions may still pass through such a film and reach the oxide with reduced energy. The film must also be even, because places that run bare early lower the average removal below $r$.

These relations contain no physical constants, so they read the same in atomic units or any other consistent units. The example uses nm, s and eV.

## Fixed fraction: the bound

Apply (2) twice:

$$R_2=s(R_1+d)=s\,[s(R_0+d)+d]=s^2R_0+d(s+s^2).$$

Each further cycle multiplies everything present by $s$ and adds a new survivor $sd$. Hence

$$R_n=s^nR_0+d\,(s+s^2+\dots+s^n). \tag{4}$$

Call the bracket $G$. Then $G-sG=s-s^{n+1}$, because all intermediate terms cancel. For $0\le s<1$ this gives $G=s(1-s^n)/(1-s)$, and

$$R_n=R^*+s^n(R_0-R^*),\qquad R^*=\frac{sd}{1-s}. \tag{5}$$

Since $s^n\to0$, the residue tends to $R^*$ from any start. It stays between $R_0$ and $R^*$, so it is bounded for every finite $d$. In the steady state the film before activation is $R^*+d=d/(1-s)$, and the removed amount is $(1-s)\,d/(1-s)=d$: removal has risen to equal deposition.

From a clean start the gap relative to $R^*$ is $s^n$. As $s\to0$ the residue vanishes. As $s\to1$ the bound diverges, and at $s=1$ equation (4) gives $R_n=R_0+nd$. A bound therefore exists for every fixed $s<1$, but not at $s=1$.

## Fixed amount: three regimes

If $r<d$, the second argument in (3) is positive in every cycle and the floor never acts. Each cycle adds the same difference:

$$R_n=R_0+n(d-r),\qquad r<d. \tag{6}$$

If $r=d$, then $R_n=R_{n-1}$: the residue stays at its initial value, whatever that was. If $r>d$, it falls by $r-d$ per cycle until it reaches zero, after $\lceil R_0/(r-d)\rceil$ cycles, where $\lceil\cdot\rceil$ means rounding up. It then stays at zero. Balance at $r=d$ thus has no restoring action, and any lasting deficit in removal accumulates.

## From residue to etch stop

A bounded residue can still be thick enough to stop the etch, so a criterion is needed. Assume that ions arrive with energy $E_i$, lose energy $S$ per unit film thickness, and etch the oxide only if they reach it with more than $E_{th}$. Through a film $x$ the arrival energy is $E_i-Sx$. Setting this equal to $E_{th}$ gives the critical thickness

$$x_c=\frac{E_i-E_{th}}{S}, \tag{7}$$

taken to be positive. This criterion treats the film as uniform; if it is patchy, ions can still etch through thin or bare places after the average thickness has reached $x_c$. The film is thinnest at the end of activation. A cycle therefore etches nothing if $R_n\ge x_c$; if $R_n<x_c$, at least the last part of the step etches.

**Law B from a clean start.** With $r<d$, the condition $N(d-r)\ge x_c$ first holds at

$$N_B=\left\lceil\frac{x_c}{d-r}\right\rceil. \tag{8}$$

Later cycles are stopped too, because the residue keeps growing. Degradation can begin in an earlier cycle. Etching is delayed within cycle $n$ when the film at the start of activation exceeds $x_c$, that is, when $(n-1)(d-r)+d>x_c$. For $x_c\ge d$ the first such cycle is

$$n_{delay}=\left\lfloor\frac{x_c-d}{d-r}\right\rfloor+2, \tag{9}$$

where $\lfloor\cdot\rfloor$ means rounding down. One unit of the 2 makes the inequality strict; the other converts $n-1$ to $n$.

**Law A from a clean start.** All residues lie below $R^*$ when $s>0$, and are zero when $s=0$. There is no etch stop if $R^*\le x_c$. Multiplying $sd/(1-s)\le x_c$ by $1-s$ and collecting $s$ gives

$$s\le\frac{x_c}{x_c+d}. \tag{10}$$

If $s$ is larger, set $R^*(1-s^n)\ge x_c$, or $s^n\le1-x_c/R^*$. Taking logarithms and dividing by the negative number $\ln s$ reverses the inequality, so

$$N_A=\left\lceil\frac{\ln(1-x_c/R^*)}{\ln s}\right\rceil. \tag{11}$$

The residue is then bounded, yet the etch stops.

## Worked example

The parameters are round model values: $d=0.50$ nm, $s=0.30$, $t=20$ s, $E_i=30$ eV, $E_{th}=14$ eV and $S=10$ eV/nm. The deposit and ion energy are typical of cyclic fluorocarbon/argon etching of SiO2; $S$ is set low so that accumulation can be followed over several cycles. Law B is meant for thicker films, so its use from a clean start is a model exercise. To compare the laws from an equal first cycle, set

$$r=(1-s)d=0.70\times0.50=0.35\ \text{nm}.$$

The corresponding rates are $k=-\ln(0.30)/20=0.0602$ s$^{-1}$ and $v=0.35/20=0.0175$ nm/s. From a clean start, (5) and (6) give:

| Cycle | Law A (nm) | Law B (nm) |
|---:|---:|---:|
| 1 | 0.150 | 0.150 |
| 2 | 0.195 | 0.300 |
| 3 | 0.209 | 0.450 |
| 5 | 0.214 | 0.750 |
| 8 | 0.214 | 1.200 |
| 10 | 0.214 | 1.500 |
| 11 | 0.214 | 1.650 |

For law A the bound is

$$R^*=\frac{0.30\times0.50}{0.70}=0.214\ \text{nm}=2.14\ \text{angstrom}.$$

The residue is within 1 percent of this value after four cycles, since $0.30^4=0.0081$. In the steady state the film thins from 0.714 to 0.214 nm during activation, and the ion energy at the oxide rises from 22.9 to 27.9 eV. It stays above threshold throughout the step.

For law B the growth is $0.50-0.35=0.15$ nm, or 1.5 angstrom, per cycle. Equation (7) gives $x_c=(30-14)/10=1.60$ nm. Etching is first delayed in cycle $\lfloor1.10/0.15\rfloor+2=9$, and the first cycle without etching is $\lceil1.60/0.15\rceil=11$. In cycle 10 the film ends at 1.50 nm, just thin enough for etching late in the step.

The limit (10) is $1.60/2.10=0.762$. A process with $s=0.85$ and the same $d$ and $x_c$ has $R^*=2.83$ nm. Equation (11) then gives a stop in cycle 6, earlier than the linear case above, although its residue is bounded.

## When removal saturates

Law A requires removal to increase with thickness without limit. Ions of finite range cannot provide that. A simple rate law that is proportional to $x$ in a thin film and constant in a thick one is

$$\frac{dx}{dt}=-\frac{kx}{1+x/L}, \tag{12}$$

where $L$ is the thickness scale of saturation. Multiplying by $(1+x/L)/x$ gives $(1/x+1/L)\,dx=-k\,dt$. Integration from $x_0$ to $R$, followed by a change of sign, yields

$$\ln\frac{x_0}{R}+\frac{x_0-R}{L}=kt. \tag{13}$$

In a steady state $x_0=R^*+d$, so the removed amount $x_0-R$ is $d$. Thus $\ln(1+d/R^*)=kt-d/L$, and

$$R^*=\frac{d}{e^{kt-d/L}-1},\qquad\text{provided } kLt>d. \tag{14}$$

The condition has a direct meaning. By (13), the removed amount is $L[kt-\ln(x_0/R)]$, which is less than $kLt$. A steady state exists only if this upper limit exceeds the deposit.

The residue also converges to (14). Let $F(x)=\ln x+x/L$, so that (13) reads $F(R_n)=F(R_{n-1}+d)-kt$. Because $F$ increases, a larger starting residue gives a larger final one. The difference $F(R+d)-F(R)=\ln(1+d/R)+d/L$ falls as $R$ rises and equals $kt$ at $R^*$. Below $R^*$ it exceeds $kt$, so the residue grows; above $R^*$ the residue shrinks. It cannot cross $R^*$, because the map preserves order. The sequence is therefore monotonic and bounded, and its limit must be the single steady state.

If $kLt\le d$, every cycle removes less than it deposits. The residue rises and has no finite limit, since a limit would be a steady state. The growth per cycle is $d-kLt+L\ln(x_0/R)$. The logarithm tends to zero for thick films, because $x_0-R$ stays below $kLt$ while $R$ grows. The growth then approaches $d-kLt$: linear when this is positive, slower than linear when it is zero.

Both original laws are limits. For $L\to\infty$, (13) becomes $R=x_0e^{-kt}$, which is law A. For $L\to0$ with $v=kL$ fixed, multiply (13) by $L$:

$$L\ln\frac{x_0}{R}+x_0-R=vt.$$

If $x_0>vt$, the logarithmic term vanishes and $R\to x_0-vt$. If $x_0<vt$, the logarithm must stay large enough to supply the difference, which forces $R\to0$. This is law B with its floor.

For the example take $L=1.60$ nm, equal to $x_c$, and keep $k$ and $t$ fixed. The removal limit is $kLt=1.93$ nm, well above $d$. With $kt=1.204$ and $d/L=0.3125$, (14) gives $R^*=0.35$ nm, 1.62 times the value from law A but still below $x_c$. A bound requires $L>d/(kt)=0.415$ nm. At $L=0.30$ nm there is none, and the growth tends to 0.139 nm per cycle.

## Other neglected effects

Each effect below is added alone to the original laws, with the other settings fixed. The strengths are assumed values, chosen to show sensitivity.

**Deposition during activation.** Let wall material or residual gas add film at rate $w$. Law A becomes $dx/dt=-kx+w$. The difference $x-w/k$ decays by the factor $s$, so

$$R_n=s(R_{n-1}+d)+(1-s)\frac{w}{k}.$$

Setting $R_n=R_{n-1}=R^*$ and dividing by $1-s$ gives $R^*=sd/(1-s)+w/k$. In law B, growth becomes $d-r+wt$ while film remains. For $w=0.001$ nm/s, the bound rises to 0.231 nm and the growth to 0.170 nm per cycle. The latter moves the stop from cycle 11 to cycle 10.

**Wafer temperature.** Suppose that $d\propto\exp(\varepsilon/k_BT)$, with $k_B$ the Boltzmann constant and $\varepsilon=0.05$ eV. Cooling from 300 to 290 K raises $d$ to 0.534 nm. At fixed $s$, the bound is proportional to $d$ and rises by 6.9 percent. At fixed $r$, the relative change in growth is

$$\frac{\delta(d-r)}{d-r}=\frac{d}{d-r}\,\frac{\delta d}{d}.$$

The factor $d/(d-r)$ is $0.50/0.15=3.3$, so the growth rises by 23 percent and the stop moves to cycle 9. Near balance this factor diverges: small deposition errors then decide whether film accumulates.

**Loss of oxide oxygen.** Oxygen released from the oxide helps to remove carbon. If this supply falls as the residue thickens, law B can be modified by replacing $r$ with $r-qR_{n-1}/x_c$, where $0<q\le r<d$ and $R_{n-1}\le x_c$. Then

$$R_n=\left(1+\frac{q}{x_c}\right)R_{n-1}+d-r.$$

Define $c=(d-r)x_c/q$. Adding $c$ to both sides gives $R_n+c=(1+q/x_c)(R_{n-1}+c)$. From a clean start, $R_n=c[(1+q/x_c)^n-1]$, which grows faster than linearly. Setting $R_n\ge x_c$ and using $x_c/c=q/(d-r)$ gives

$$N=\left\lceil\frac{\ln[1+q/(d-r)]}{\ln(1+q/x_c)}\right\rceil. \tag{15}$$

With $q=0.10$ nm, the stop occurs in cycle 9.

## Identifying the law from thickness data

One cycle from a clean surface cannot distinguish the laws, since any nonzero first residue below $d$ fits both. Use at least two cycles at fixed settings, beginning with a clean surface; at its steady state law A also removes a constant amount. For each, calculate the removed amount $a_n=R_{n-1}+d-R_n$ and the surviving fraction $f_n=R_n/(R_{n-1}+d)$. Law A predicts constant $f_n$; law B with $r<d$ predicts constant $a_n$.

In the example, the second activation starts from 0.65 nm under either law. Law A leaves 0.195 nm, so $f_2=0.30$ and $a_2=0.455$ nm. Law B leaves 0.300 nm, so $f_2=0.46$ and $a_2=0.35$ nm.

If neither quantity is constant, (13) offers a third test. It can be written as

$$-\ln f_n=kt-\frac{a_n}{L}. \tag{16}$$

A plot of $-\ln f_n$ against $a_n$ is then a straight line with intercept $kt$ and slope $-1/L$, and, if (12) holds, (14) tells whether the residue is bounded. Two points always lie on a line, so the test needs at least three cycles with clearly different $a_n$. It also requires nonzero residues and a rate law that does not change from cycle to cycle. A straight line over a few cycles does not prove (12): other saturating laws can give nearly the same line, with a different removal limit. To decide whether the residue is bounded, measure removal from films thick enough for it to level off, and compare that limit with $d$.

For a recipe of $M$ cycles that obeys law B with $r<d$ and starts clean, no cycle is delayed if $(M-1)(d-r)+d\le x_c$. This rule assumes fixed settings and a sharp energy threshold. Within the model, a longer activation with $vt=d$ prevents further accumulation, and one with $vt>d$ also removes existing residue over successive cycles. The model does not describe the added sputtering or damage of the oxide.

## Relation to a real process

Cyclic SiO2 etching with fluorocarbon and argon plasmas roughly uses films from a few angstrom to about a nanometre per cycle and ion energies of tens of eV. The deposit and ion energy of the example lie in that regime, but its 30 percent removal deficit was made large so that accumulation is visible within a few cycles. Its energy loss of 10 eV/nm is low: binary-collision stopping, itself only a rough guide at these energies, gives about 40 to 70 eV/nm for argon in such a film. The critical thickness would then be near 0.3 nm. Law B would stop the etch in the second or third cycle, and under both laws etching would be delayed from the first cycle. The cycle numbers above therefore illustrate the model and do not predict a real recipe. The assumed ion flux, $5\times10^{14}$ cm$^{-2}$ s$^{-1}$, is low for a high-density plasma. Over 20 s it supplies $1.0\times10^{16}$ ions/cm$^2$. At an assumed film density of $7\times10^{22}$ atoms/cm$^3$, removing 0.35 nm takes away $2.45\times10^{15}$ atoms/cm$^2$, or about 0.25 atom per ion. This is the yield that law B requires in the example, not a prediction. Law A removes 0.50 nm per cycle in its steady state and requires 0.35 atom per ion. Real films break the assumption of unlimited proportional removal; with the saturation scale chosen above, the bound rises by 62 percent. Ion energies at the oxide are also spread by collisions, so the stop would be gradual, and the cycle numbers here mark a sharp-threshold estimate. Film composition may change under repeated bombardment, in which case $s$, $r$ and $S$ must be updated each cycle and the closed forms no longer apply.
